# Compressive stress peak in an implanted layer with swelling and viscous flow: a numerical check

```python
"""
Stress in an implanted layer with saturating swelling and radiation-induced flow.

Result under test, with S the in-plane compressive stress and phi the fluence:
  S = M e_s p_r/(p_r-p_s) [exp(-phi/p_r) - exp(-phi/p_s)]
  peak at phi_m = p_s p_r ln(p_r/p_s)/(p_r-p_s)
  peak height S_m = M e_s r**(-1/(r-1)), r = p_r/p_s
M = E/(1-nu): biaxial modulus; e_s: saturated linear free strain;
p_s: swelling fluence; p_r = 6H/M: relaxation fluence;
H: viscosity times ion flux. The viscous strain per fluence is deviator/(2H).
Internal units: stress in GPa, fluence in 1e14 cm^-2, H in their product.
The reference is a direct integration of the three-dimensional tensor model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def closed_stress(phi, modulus, strain, p_s, p_r):
    if abs(p_r / p_s - 1) < 1e-9:
        return modulus * strain * phi / p_s * np.exp(-phi / p_s)
    return (modulus * strain * p_r / (p_r - p_s)
            * (np.exp(-phi / p_r) - np.exp(-phi / p_s)))


def closed_peak(modulus, strain, p_s, p_r):
    r = p_r / p_s
    if abs(r - 1) < 1e-9:
        return p_s, modulus * strain / np.e
    return (p_s * p_r * np.log(r) / (p_r - p_s),
            modulus * strain * r ** (-1 / (r - 1)))


def tensor_model(free_strain, fluidity, young, poisson, end):
    """Return compressive stress and thickness strain as functions of fluence.

    Total in-plane strain and normal stress are zero; fluidity is 1/(2H).
    """
    lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    shear = young / (2 * (1 + poisson))

    def state(phi, viscous):
        free = free_strain(phi)
        el_x = -free - viscous[0]
        el_y = -free - viscous[1]
        el_z = -lame * (el_x + el_y) / (lame + 2 * shear)
        trace = el_x + el_y + el_z
        stress = np.array([lame * trace + 2 * shear * el
                           for el in (el_x, el_y, el_z)])
        return stress, el_z + free + viscous[2]

    def rate(phi, viscous):
        stress, _ = state(phi, viscous)
        return fluidity(phi) * (stress - stress.mean())

    run = solve_ivp(rate, (0, end), np.zeros(3), method="DOP853",
                    rtol=1e-10, atol=1e-14, dense_output=True)
    assert run.success
    return (lambda phi: -state(phi, run.sol(phi))[0][0],
            lambda phi: state(phi, run.sol(phi))[1])


def numerical_peak(function, end):
    grid = np.linspace(0, end, 2001)
    values = np.array([function(x) for x in grid])
    i = int(np.argmax(values))
    assert 0 < i < len(grid) - 1
    found = minimize_scalar(lambda x: -function(x), method="bounded",
                            bounds=(grid[i - 1], grid[i + 1]),
                            options={"xatol": 1e-8})
    return found.x, -found.fun


# Rough typical inputs for amorphizing silicon with silicon ions
young, poisson = 130.0, 0.22
volume_swelling = 0.018
e_s = volume_swelling / 3
p_s = 1.0
H_si = 1e24                       # Pa cm^-2
H = H_si / 1e9 / 1e14
layer_nm, wafer_um = 500.0, 525.0
flux = 1e12                       # cm^-2 s^-1
energy_keV = 300.0
damage_eV_nm, threshold_eV = 200.0, 15.0
M = young / (1 - poisson)
p_r = 6 * H / M
r = p_r / p_s


def swelling(phi):
    return e_s * (1 - np.exp(-phi / p_s))


# Closed result against the tensor model, below, at and above r = 1
worst_stress = worst_height = worst_place = worst_thickness = 0.0
for ratio in (r, 1.0, 5.0):
    relax = ratio * p_s
    viscosity = relax * M / 6
    end = 8 * max(p_s, relax)
    stress, thickness = tensor_model(
        swelling, lambda x, v=viscosity: 1 / (2 * v), young, poisson, end)
    grid = np.linspace(0, end, 401)
    numeric = stress(grid)
    formula = closed_stress(grid, M, e_s, p_s, relax)
    scale = numeric.max()
    worst_stress = max(worst_stress, np.max(abs(numeric - formula)) / scale)
    expected = 3 * swelling(grid) - 2 * (1 - 2 * poisson) * formula / young
    worst_thickness = max(worst_thickness,
                          np.max(abs(thickness(grid) - expected)) / e_s)
    turns = np.count_nonzero(np.diff(np.sign(np.diff(numeric))))
    assert turns == 1
    place, height = numerical_peak(stress, end)
    place_f, height_f = closed_peak(M, e_s, p_s, relax)
    worst_place = max(worst_place, abs(place / place_f - 1))
    worst_height = max(worst_height, abs(height / height_f - 1))
    harmonic = 2 * p_s * relax / (p_s + relax)
    geometric = np.sqrt(p_s * relax)
    assert harmonic * (1 - 1e-3) <= place <= geometric * (1 + 1e-3)
assert worst_stress < 1e-6
assert worst_thickness < 1e-6
assert worst_height < 1e-6
assert worst_place < 1e-3        # a flat maximum limits its numerical place

# Limits of slow and fast flow
assert abs(closed_peak(M, e_s, 1.0, 1e5)[1] / (M * e_s) - 1) < 1e-3
assert abs(closed_peak(M, e_s, 1.0, 1e-5)[1] / (M * e_s * 1e-5) - 1) < 1e-3

phi_m, S_m = closed_peak(M, e_s, p_s, p_r)

# Flow only in the amorphous fraction, with bounds on the whole curve
end = 8.0
stress_fraction, _ = tensor_model(
    swelling, lambda x: (1 - np.exp(-x / p_s)) / (2 * H),
    young, poisson, end)
grid = np.linspace(0, end, 401)
variable = stress_fraction(grid)
assert np.all(variable >= closed_stress(grid, M, e_s, p_s, p_r) - 1e-8)
assert np.all(variable <= M * swelling(grid) + 1e-8)
peak_fraction = numerical_peak(stress_fraction, end)

# Two-hit amorphization with the same half-amorphous fluence
half = brentq(lambda y: (1 + y) * np.exp(-y) - 0.5, 0.1, 5)
p_two = p_s * np.log(2) / half


def two_hit(phi):
    return 1 - (1 + phi / p_two) * np.exp(-phi / p_two)


stress_two, _ = tensor_model(lambda x: e_s * two_hit(x),
                             lambda x: 1 / (2 * H), young, poisson, end)
peak_two = numerical_peak(stress_two, end)
stress_both, _ = tensor_model(lambda x: e_s * two_hit(x),
                              lambda x: two_hit(x) / (2 * H),
                              young, poisson, end)
peak_both = numerical_peak(stress_both, end)

# Uneven damage: local fluence scales with the local damage rate
depth = (np.arange(400) + 0.5) * layer_nm / 400
damage_center, damage_width = 350.0, 150.0
profile = np.exp(-0.5 * ((depth - damage_center) / damage_width) ** 2)
profile /= profile.mean()
peak_depth = numerical_peak(
    lambda x: np.mean(closed_stress(x * profile, M, e_s, p_s, p_r)), end)
assert peak_depth[1] < S_m

# Crystalline biaxial modulus for a (001) wafer
c11, c12 = 166.0, 64.0
M_crystal = c11 + c12 - 2 * c12 ** 2 / c11
peak_crystal = closed_peak(M_crystal, e_s, p_s, 6 * H / M_crystal)

# Wafer bending: least elastic energy over thin slices
slices = int(round(5 * wafer_um * 1000 / layer_nm))
z_um = ((np.arange(slices) + 0.5) / slices - 0.5) * wafer_um
misfit = np.zeros(slices)
misfit[-5:] = S_m / M_crystal
slope, offset = np.polyfit(z_um, misfit, 1)
relief = (offset + slope * z_um[-3]) / misfit[-1]
radius_m = 1e-6 / slope
layer_um = layer_nm / 1000
stoney = 6 * S_m * layer_um / (M_crystal * wafer_um ** 2)
assert abs(slope / stoney - 1) < 0.01
assert abs(relief / (4 * layer_um / wafer_um) - 1) < 0.01

# Added atoms: a constant source of free strain leaves a steady stress
lattice_cm = const.physical_constants["lattice parameter of silicon"][0] * 100
density = 8 / lattice_cm ** 3
growth = 1e14 / (3 * density * layer_nm * 1e-7)
stress_atoms, _ = tensor_model(lambda x: swelling(x) + growth * x,
                               lambda x: 1 / (2 * H), young, poisson, 30.0)
steady_atoms = M * growth * p_r
assert abs(stress_atoms(30.0) / steady_atoms - 1) < 1e-4
growth_limit = 0.1 * S_m / (M * p_r) / 1e14

# Damage dose, flow per displacement and beam heating
dpa_area = 0.4 * damage_eV_nm / threshold_eV * 1e7 / density
fluidity_dpa = 1 / (2 * H_si * dpa_area)
power = flux * energy_keV * 1e3 * const.e * 1e4
emissivity, start_K = 0.7, 300.0
hot_K = brentq(lambda T: 2 * emissivity * const.Stefan_Boltzmann
               * (T ** 4 - start_K ** 4) - power, start_K, 2000)

free_m = swelling(phi_m)
thick_m = 3 * free_m - 2 * (1 - 2 * poisson) * S_m / young

print("INPUTS (rough typical values)")
print(f"Young modulus {young:.0f} GPa, Poisson ratio {poisson:.2f}")
print(f"volume swelling {100*volume_swelling:.1f} %, e_s {100*e_s:.2f} %")
print(f"swelling fluence p_s {p_s*1e14:.2e} cm^-2")
print(f"H = viscosity x flux {H_si:.1e} Pa cm^-2")
print(f"layer {layer_nm:.0f} nm, wafer {wafer_um:.0f} um")
print(f"ion energy {energy_keV:.0f} keV, flux {flux:.1e} cm^-2 s^-1")
print(f"damage energy {damage_eV_nm:.0f} eV/nm, "
      f"threshold {threshold_eV:.0f} eV")
print("DERIVED")
print(f"biaxial modulus M {M:.1f} GPa")
print(f"relaxation fluence p_r {p_r*1e14:.3e} cm^-2, r {r:.3f}")
print(f"stress without flow M e_s {1000*M*e_s:.0f} MPa")
print(f"viscosity under beam {H_si/flux:.1e} Pa s")
print(f"dose at p_s {dpa_area*p_s*1e14:.3f} dpa")
print(f"fluidity 1/(2H) per dose {fluidity_dpa:.2e} Pa^-1 dpa^-1")
print("STRESS CURVE")
for x in (0.1, 0.3, 1.0, 2.0, 3.0):
    print(f"S at {x*1e14:.1e} cm^-2: "
          f"{1000*closed_stress(x, M, e_s, p_s, p_r):.1f} MPa")
print("PEAK")
print(f"phi_m {phi_m*1e14:.3e} cm^-2, S_m {1000*S_m:.1f} MPa")
print(f"S_m/(M e_s) {S_m/(M*e_s):.3f}")
print(f"time to peak {phi_m*1e14/flux:.1f} s")
print(f"free linear strain at peak {100*free_m:.3f} %")
print(f"layer force at peak {S_m*layer_nm:.1f} N/m")
print(f"wafer curvature radius at peak {radius_m:.1f} m")
print(f"step height at peak {thick_m*layer_nm:.2f} nm")
print(f"final step height {3*e_s*layer_nm:.2f} nm")
for factor in (1 / 3, 3.0):
    place, height = closed_peak(M, e_s, p_s, factor * p_r)
    print(f"H x {factor:.2f}: phi_m {place*1e14:.3e} cm^-2, "
          f"S_m {1000*height:.1f} MPa")
print("NEGLECTED EFFECTS (peak fluence, peak stress, ratio to S_m)")
for label, peak in (("flow in amorphous fraction", peak_fraction),
                    ("two-hit swelling", peak_two),
                    ("two-hit swelling and flow", peak_both),
                    ("uneven damage, layer mean", peak_depth),
                    ("crystalline modulus", peak_crystal)):
    print(f"{label}: {peak[0]*1e14:.3e} cm^-2, "
          f"{1000*peak[1]:.1f} MPa, {peak[1]/S_m:.3f}")
print(f"damage profile center {damage_center:.0f} nm, "
      f"width {damage_width:.0f} nm")
print(f"crystalline biaxial modulus {M_crystal:.1f} GPa")
print(f"stress relief by wafer bending {100*relief:.2f} %")
print(f"steady stress from added atoms {1000*steady_atoms:.2f} MPa")
print(f"growth per fluence for steady 0.1 S_m {growth_limit:.2e} cm^2")
print(f"beam power {power/1e4:.3f} W/cm^2, emissivity {emissivity:.1f}")
print(f"steady heating above {start_K:.0f} K: {hot_K-start_K:.0f} K")
print("TESTS (largest relative differences)")
print(f"stress curve {worst_stress:.1e}, thickness {worst_thickness:.1e}")
print(f"peak height {worst_height:.1e}, peak fluence {worst_place:.1e}")
print("success")
```

Running it gives:

```
INPUTS (rough typical values)
Young modulus 130 GPa, Poisson ratio 0.22
volume swelling 1.8 %, e_s 0.60 %
swelling fluence p_s 1.00e+14 cm^-2
H = viscosity x flux 1.0e+24 Pa cm^-2
layer 500 nm, wafer 525 um
ion energy 300 keV, flux 1.0e+12 cm^-2 s^-1
damage energy 200 eV/nm, threshold 15 eV
DERIVED
biaxial modulus M 166.7 GPa
relaxation fluence p_r 3.600e+13 cm^-2, r 0.360
stress without flow M e_s 1000 MPa
viscosity under beam 1.0e+12 Pa s
dose at p_s 0.107 dpa
fluidity 1/(2H) per dose 4.68e-10 Pa^-1 dpa^-1
STRESS CURVE
S at 1.0e+13 cm^-2: 82.9 MPa
S at 3.0e+13 cm^-2: 172.2 MPa
S at 1.0e+14 cm^-2: 172.0 MPa
S at 2.0e+14 cm^-2: 74.0 MPa
S at 3.0e+14 cm^-2: 27.9 MPa
PEAK
phi_m 5.747e+13 cm^-2, S_m 202.6 MPa
S_m/(M e_s) 0.203
time to peak 57.5 s
free linear strain at peak 0.262 %
layer force at peak 101.3 N/m
wafer curvature radius at peak 82.0 m
step height at peak 3.06 nm
final step height 9.00 nm
H x 0.33: phi_m 2.891e+13 cm^-2, S_m 89.9 MPa
H x 3.00: phi_m 1.039e+14 cm^-2, S_m 382.1 MPa
NEGLECTED EFFECTS (peak fluence, peak stress, ratio to S_m)
flow in amorphous fraction: 7.119e+13 cm^-2, 346.8 MPa, 1.712
two-hit swelling: 7.891e+13 cm^-2, 246.5 MPa, 1.216
two-hit swelling and flow: 8.271e+13 cm^-2, 396.2 MPa, 1.955
uneven damage, layer mean: 5.300e+13 cm^-2, 172.0 MPa, 0.849
crystalline modulus: 5.481e+13 cm^-2, 208.1 MPa, 1.027
damage profile center 350 nm, width 150 nm
crystalline biaxial modulus 180.7 GPa
stress relief by wafer bending 0.38 %
steady stress from added atoms 0.80 MPa
growth per fluence for steady 0.1 S_m 3.38e-18 cm^2
beam power 0.048 W/cm^2, emissivity 0.7
steady heating above 300 K: 45 K
TESTS (largest relative differences)
stress curve 2.3e-09, thickness 1.2e-09
peak height 6.2e-12, peak fluence 2.0e-08
success
```
